# Can Higher Permittivity Lower the Mutual Capacitance of Two Lines?

**Comment on the argument submitted**

The manuscript considers two long parallel signal lines above a grounded metal plane. It proposes to replace the lowest part of the insulator, next to the plane, by a material of higher permittivity, and it objects to its own proposal as follows. Capacitance is proportional to permittivity. A higher permittivity anywhere therefore raises every capacitance of the structure, including the one between the signal lines, and crosstalk must get worse. The conclusion needs examination, because the premise is established for a uniform dielectric and is then used for a non-uniform one.

**What is meant by mutual capacitance**

Let the dielectric be linear, isotropic and lossless, with $\varepsilon(\mathbf r)=\varepsilon_0\kappa(\mathbf r)$, and let the fields be quasi-static. The plane is held at zero potential and there are no other conductors. The charges on the lines are

$$Q_1=C_{11}V_1+C_{12}V_2,\qquad Q_2=C_{12}V_1+C_{22}V_2 .$$

A positive voltage on line 2 induces negative charge on a grounded line 1, so $C_{12}$ is negative. The mutual capacitance is $C_m=-C_{12}$, and $C_g=C_{11}-C_m$ is the capacitance of line 1 to ground. Then $Q_1=C_gV_1+C_m(V_1-V_2)$.

A small network already shows the difficulty. Join each line by a capacitance $a$ to an inner node, and the node by $g$ to ground. The node carries no net charge, so $a(V_n-V_1)+a(V_n-V_2)+gV_n=0$, or $V_n=a(V_1+V_2)/(2a+g)$. Inserting this in $Q_1=a(V_1-V_n)$ gives

$$Q_1=\frac{a(a+g)}{2a+g}V_1-\frac{a^2}{2a+g}V_2,\qquad C_m=\frac{a^2}{2a+g}.$$

Raising $g$ from $a$ to $4a$ lowers $C_m$ from $0.333a$ to $0.167a$, although no element has been reduced. The inner node is held closer to ground and passes on less of the voltage of line 2. Raising $a$ instead would raise $C_m$. The question is which of the two a given piece of dielectric resembles.

**The exact change**

Let $\phi_i$ be the potential when line $i$ is at 1 V and the other conductors are at 0. Since $\nabla\cdot(\varepsilon\nabla\phi_j)=0$ in the dielectric,

$$\int\varepsilon\nabla\phi_i\cdot\nabla\phi_j\,dV=\int\nabla\cdot(\phi_i\,\varepsilon\nabla\phi_j)\,dV=-\oint_{S_i}\varepsilon\nabla\phi_j\cdot\mathbf n\,dS=C_{ij}.$$

Here $\mathbf n$ points out of the metal, which accounts for the minus sign, and $\phi_i$ is 1 on $S_i$ and 0 on the other conductors. Dielectric interfaces add nothing because $\varepsilon\,\partial_n\phi_j$ is continuous there, and the distant surface adds nothing because the fields decay. For long lines all quantities are per unit length.

Now change $\varepsilon$ to $\varepsilon'$, with the conductors fixed, and mark the new quantities by primes. The potentials $\phi_j$ and $\phi'_j$ have the same values on the conductors, so the same integration by parts gives two relations:

$$\int\varepsilon'\nabla\phi'_i\cdot\nabla\phi_j\,dV=C'_{ij},\qquad \int\varepsilon\nabla\phi'_i\cdot\nabla\phi_j\,dV=C_{ij}.$$

The first uses the field equation for $\phi'_i$ and the symmetry of $C'$; the second uses the field equation for $\phi_j$. Subtraction yields

$$C'_m-C_m=-\int(\varepsilon'-\varepsilon)\,\nabla\phi'_1\cdot\nabla\phi_2\,dV .$$

For a small change, $\phi'_1$ may be replaced by $\phi_1$. Raising the permittivity then lowers $C_m$ where the fields of $\phi_1$ and $\phi_2$ make an angle of less than 90°, and raises it where the angle is greater than 90°. If $\kappa$ is uniform and is scaled as a whole, the potentials do not change and every $C_{ij}$ scales with $\kappa$. That is the case the manuscript has in mind.

The sign is known near the conductors. By the maximum principle both potentials lie between 0 and 1. On the plane both are zero, so both rise away from it, and $\nabla\phi_1\cdot\nabla\phi_2>0$. On line 1, $\phi_1$ is at its maximum and falls outwards, while $\phi_2$ is at its minimum and rises, so the product is negative. For a coat of small thickness $t$ on a smooth surface, the normal component of $\varepsilon\nabla\phi$ is continuous, so $\partial_n\phi'_1=(\kappa/\kappa')\partial_n\phi_1$ in the coat, and to leading order in $t$

$$C'_m-C_m\simeq-\varepsilon_0 t\,(\kappa'-\kappa)\frac{\kappa}{\kappa'}\int\partial_n\phi_1\,\partial_n\phi_2\,dS .$$

A thin coat of higher permittivity thus lowers $C_m$ if it lies on the grounded plane and raises it if it lies on a signal line.

**What is right in the objection**

Something does rise. For fixed voltages let $\phi=\sum_jV_j\phi_j$, so that $V^{T}CV=\int\varepsilon|\nabla\phi|^2dV$. Any other function with the same conductor values is $\phi+\eta$ with $\eta=0$ on the conductors. The cross term $2\int\varepsilon\nabla\phi\cdot\nabla\eta\,dV$ vanishes on integration by parts, so $\phi$ minimizes the integral. Using the new potential $\phi'$ as a trial function, for $\varepsilon'\ge\varepsilon$,

$$V^{T}CV\le\int\varepsilon|\nabla\phi'|^2dV\le\int\varepsilon'|\nabla\phi'|^2dV=V^{T}C'V .$$

For two equal lines, $V=(1,1)$ gives $2(C_{11}-C_m)$ and $V=(1,-1)$ gives $2(C_{11}+C_m)$. Neither combination can fall. Their difference can, since

$$\Delta C_m=\tfrac12\left[\Delta(C_{11}+C_m)-\Delta(C_{11}-C_m)\right].$$

The claim that the capacitance between the lines cannot fall would hold if the plane were not grounded. An uncharged floating plane settles at $V_0=(V_1+V_2)/2$ for equal lines. Then $Q_1=C_m(V_1-V_2)+C_g(V_1-V_0)=(C_m+C_g/2)(V_1-V_2)$. This line-to-line capacitance equals $(C_{11}+C_m)/2$, which cannot fall. Nothing follows from this about crosstalk: with no grounded conductor, an uncharged victim simply takes the voltage of line 1, before and after the change.

**A computed case**

Take lines 100 nm wide, 100 nm thick and 100 nm apart, 100 nm above a solid plane, in a dielectric with $\kappa=3$. The lowest 40 nm is changed to $\kappa=6$. A finite-volume solution of the cross-section gives, in aF/µm (numerically equal to pF/m):

| | $C_m$ | $C_g$ | $C_{11}+C_m$ |
|---|---|---|---|
| before | 44.3 | 80.9 | 169.5 |
| after | 42.6 | 92.5 | 177.7 |

The opposite-voltage combination rises by 8.1 and $C_g$ by 11.6, so $\Delta C_m=\tfrac12(8.1-11.6)\approx-1.7$ aF/µm, a fall of 3.9 %. The integral formula for the change gives the same value, $-1.743$ aF/µm, as the difference of the two solutions. Halving the grid step from 5 to 2.5 nm moves $C_m$ by about 0.4 % of its value and leaves the relative fall at 3.9 %. Convergence is slow because of the sharp corners: on a mesh refined towards them, $C_m$ goes from 44.0 to 42.3, $C_g$ from 80.7 to 92.3 and $C_{11}+C_m$ from 168.8 to 176.8 aF/µm. The capacitances quoted here and below are those of the 5 nm grid and are too high by up to about 1 %; the relative fall stays between 3.9 and 4.0 %.

The initial slope is $-0.989$ aF/µm per unit of $\kappa$. Over three units it would give $-2.97$ aF/µm, more than is found, because the field in the layer weakens as $\kappa$ grows. If instead the displacement stayed fixed, the thin-coat factor $\kappa/\kappa'=1/2$ would give $-1.48$ aF/µm. The computed change lies between the two estimates.

A floating victim has $Q_2=0$, hence $V_2/V_1=C_m/C_{11}$ for equal lines. This ratio falls from 0.354 to 0.315, both because $C_m$ falls and because the victim is held more firmly to ground. The price is a rise of 7.9 % in $C_{11}$, the load of a line whose neighbour is quiet, and of 4.8 % in $C_{11}+C_m$, the load when the neighbour has the opposite voltage. With the plane floating, the line-to-line capacitance rises from 84.8 to 88.8 aF/µm.

**Where the opposite claim would fail**

The manuscript should not replace its rule by the reverse one. With the same rise of $\kappa$ from 3 to 6, a 10 nm coat on the plane changes $C_m$ by $-1.0$ %, a 10 nm coat around the lines by $+15$ %, and filling the gap between the lines by $+60$ %.

Thickness matters too. Plane-side layers of 20, 40, 60, 80 and 100 nm change $C_m$ by $-2.0$, $-3.9$, $-5.2$, $-4.0$ and $+6.8$ % on the 5 nm grid; the last layer touches the corners of the lines, and its value converges to about $+6.4$ %. Of these layers the 60 nm one gives the largest fall, and each further 20 nm strip raises $C_m$. By the exact formula, the two fields are then opposed on balance in that strip, as they must be at the undersides of the lines.

A simple picture accounts for the 40 nm layer. For a vertical field, a thickness $d$ of permittivity $\kappa_2$ has the same capacitance per area as a thickness $d\kappa_1/\kappa_2$ of permittivity $\kappa_1$. The layer therefore acts like a plane raised by $d(1-\kappa_1/\kappa_2)=40(1-3/6)=20$ nm. A plane raised by 20 nm gives $-4.3$ %, close to the $-3.9$ % of the layer. The picture requires fields that vary slowly along the layer over a distance $d$. It misses the upturn beyond 60 nm, since raising a grounded plane further can only lower $C_m$: the larger ground reduces $\phi_2$ everywhere, and with it the charge induced on line 1.

The same reasoning settles the limit of very large permittivity for a region that rests on the plane and does not touch the lines. The energy stays below that of the structure with the region replaced by grounded metal, because a potential set to zero in the region is an allowed trial function. Hence $\int|\nabla\phi'|^2dV$ over the region tends to zero as $\kappa'\to\infty$, the region takes the potential of the plane, and $C_m$ ends below its starting value. For the 40 nm layer, $\kappa=10^7$ gives 40.1 aF/µm, the same as a metal plane raised by 40 nm.

The way to this limit need not be monotone. A dielectric fin 40 nm wide, standing on the plane midway between the lines and reaching their top, gives:

| fin $\kappa$ | 3 | 6 | 30 | 300 | 3000 | $10^7$ |
|---|---|---|---|---|---|---|
| $C_m$ (aF/µm) | 44.3 | 49.9 | 48.8 | 21.5 | 9.4 | 7.6 |

At moderate $\kappa$ the fin assists the field across the gap; at very large $\kappa$ it is a grounded shield, and a metal fin gives the same 7.6 aF/µm.

**Relation to real interconnects**

The dimensions are those of fairly relaxed copper wiring, and $\kappa=3$ is roughly that of organosilicate glass, while $\kappa=6$ lies somewhat below the value near 7 usual for silicon nitride; with $\kappa=7.5$ in the layer the fall of $C_m$ is 4.9 %. A 40 nm nitride layer is thick for a barrier film. The solid plane is an idealization: a patterned level below the lines has openings, and their effect has not been computed here. A grounded plane 100 nm above the lines lowers the starting $C_m$ to 32.6 aF/µm and makes the fall 4.7 %. A continuous 10 nm film with $\kappa=5$ on top of the signal level raises the starting value to 46.8 aF/µm, and the plane-side layer then lowers it by 3.7 %, to about 45.1 aF/µm. This is still above the original 44.3, so a barrier film on the signal level can more than cancel the gain.

Four further effects can be estimated and are small for these numbers. At 1 V the largest field in a 5 nm grid cell is 0.29 MV/cm, about 6 % of an assumed rough breakdown field of 5 MV/cm; at sharp corners this figure depends on the grid. Field penetration into the metal, with a free-electron screening length $\lambda=0.055$ nm at each face, widens the gap by about $2\kappa\lambda=0.33$ nm, or 0.3 %. For lines 100 µm long, end effects are of order height over length, 0.1 %, and the length is 0.6 % of the wavelength in the dielectric at 10 GHz. The wavelength along the lines themselves is shorter, because they are resistive: for an assumed copper resistivity of 2 to 4 × 10⁻⁸ Ω m, the length is roughly 4 to 7.5 % of it, depending on the resistivity and on whether the lines carry equal or opposite voltages. The capacitances per unit length still apply, and $C_m/C_{11}$ remains a fair estimate for a floating victim of this length. A victim held at one end by an ideal driver is different: its far end moves only because of the line's own impedance, so its crosstalk is not given by $C_m/C_{11}$ at any length, and the model must include the line resistance. For a short line of length $\ell$ and resistance $R$ per unit length, with both far ends open, the far-end ratio is about $\omega RC_m\ell^2/2$, here 0.03 to 0.055. It follows $C_m$ alone and so falls by only about 4 %.

**Requested revision**

The objection should be withdrawn in its general form. The proposal itself should state the thickness and position of the layer, show that the plane is held at ground at the signal frequencies, and report $C_{11}$ and $C_{11}+C_m$ beside $C_m$. The remaining computed values are in the numerical output.

## Numbers as computed

```
Line width, thickness, spacing, height: 100, 100, 100, 100 nm
Plane-side layer: 40 nm, kappa 3 -> 6
Star model Cm at a=1, g=1: 0.333 a
Star model Cm at a=1, g=4: 0.167 a
Cm, Cg, C11 before: 44.33, 80.86, 125.18 aF/um
C11+Cm before: 169.51 aF/um
Floating victim V2/V1 before: 0.354
Cm, Cg, C11 after: 42.59, 92.48, 135.06 aF/um
C11+Cm after: 177.65 aF/um
Floating victim V2/V1 after: 0.315
Change of Cm: -3.93 %
Change of C11: 7.89 %
Change of Cm, exact integral: -1.743 aF/um
Change of Cm, two solutions: -1.743 aF/um
dCm/dkappa of layer, integral: -0.989 aF/um
dCm/dkappa of layer, difference: -0.989 aF/um
Cm change, 10 nm coat on plane: -0.99 %
Cm change, 10 nm coat on lines: 14.86 %
Cm change, gap filled: 59.69 %
Cm change, layer 20 nm thick: -2.00 %
Cm change, layer 60 nm thick: -5.17 %
Cm change, layer 80 nm thick: -3.99 %
Cm change, layer 100 nm thick: 6.78 %
Spacing 200 nm: Cm 21.88 -> 20.44 aF/um, -6.60 %
Spacing 300 nm: Cm 13.38 -> 12.25 aF/um, -8.42 %
Cm, layer kappa 1e7: 40.11 aF/um
Cm, metal plane raised 40 nm: 40.11 aF/um
Cm change, plane raised 20 nm (equivalent): -4.27 %
Cm, 40 nm wide fin, kappa 6: 49.85 aF/um
Cm, 40 nm wide fin, kappa 30: 48.79 aF/um
Cm, 40 nm wide fin, kappa 300: 21.52 aF/um
Cm, 40 nm wide fin, kappa 3000: 9.41 aF/um
Cm, fin kappa 1e7: 7.62 aF/um
Cm, grounded metal fin: 7.62 aF/um
Floating plane, line-to-line C before: 84.76 aF/um
Floating plane, line-to-line C after: 88.82 aF/um
Thin wires, formula: Cm 7.223 -> 6.516 aF/um
Thin wires, grid: Cm 7.230 -> 6.525 aF/um
Cm before, grid step 2.5 nm: 44.16 aF/um
Cm change, grid step 2.5 nm: -3.94 %
Overhead ground at 100 nm: Cm before: 32.63 aF/um
Overhead ground: Cm change: -4.65 %
10 nm cap, kappa 5: Cm before: 46.82 aF/um
10 nm cap: Cm change: -3.73 %
Mean gap field at 1 V: 0.10 MV/cm
Largest cell field at 1 V, 5 nm grid: 0.29 MV/cm
Peak field / rough 5 MV/cm breakdown: 0.059
Metal screening length (free electrons): 0.055 nm
Its share of the gap: 0.33 %
Height / 100 um line length: 0.10 %
Line length / wavelength at 10 GHz: 0.0058
```
